\section*{Rotations, vibrations and zero modes of a molecular ring-polymer instanton}

\section{A factor of nine hundred}

In the model triatomic treated below, a light atom moves between two heavy partners at 250 K. The ring-polymer instanton gives a rate of $5.4\times10^{8}\,\mathrm{s^{-1}}$, whereas Eyring's formula gives $6.0\times10^{5}\,\mathrm{s^{-1}}$. Their ratio is about 900. The tunnelling path lowers the exponent from 25.262 to 20.386, which accounts for $e^{4.876}\approx131$. The other factor, about 7, comes from the prefactor, the vibrations and the rotations. An implementation must therefore get these right as well as the action.

Hartree atomic units are used, with $\hbar=1$ and $\beta=1/(k_BT)$. The molecule has $n$ distinguishable atoms, a nonlinear shape, total mass $M$ and $f=3n$ coordinates. The ring has $N$ beads and $\beta_N=\beta/N$. Mass-weighted coordinates are $q=\sqrt m\,x$, and bead indices are cyclic. The ring-polymer potential is
\begin{equation}
U_N=\sum_{i}V(q_i)+\frac{1}{2\beta_N^2}\sum_i|q_{i+1}-q_i|^2 .
\label{eq:U}
\end{equation}
Let $i\omega_b$ be the imaginary frequency of the saddle. Below the crossover temperature $T_c=\omega_b/(2\pi k_B)$ the scheme evaluates
\begin{equation}
kQ_r=\frac1{\beta_N}\left(\frac{B_N}{2\pi\beta_N}\right)^{1/2}
Q_{\rm tr}Q_{\rm rot}Q_{\rm vib}\,e^{-\beta_NU_N},
\quad B_N=\sum_i|q_{i+1}-q_i|^2,
\label{eq:rate}
\end{equation}
at a stationary point of $U_N$ with one unstable mode. With $\mathcal V$ the volume of the container,
\begin{equation}
\frac{Q_{\rm tr}}{\mathcal V}=\left(\frac{M}{2\pi\beta}\right)^{3/2},\quad
Q_{\rm rot}=\left(\frac{8\pi\det\bar I}{\beta^3}\right)^{1/2},\quad
Q_{\rm vib}=N^6\prod_k{}''\frac1{\beta_N|\eta_k|}.
\label{eq:factors}
\end{equation}
Here $\bar I=N^{-1}\sum_iI_i$ is the inertia tensor averaged over all beads about their common centre of mass, $\eta_k^2$ are eigenvalues of the Hessian of $U_N$, and the double prime omits seven zero modes.

The result is a steepest-descent approximation for an isolated instanton. It treats overall rotation classically and describes an incoherent rate out of the reactant well. It contains no symmetry numbers.

\section{Derivation of the factors}

\subsection{Gaussian and zero modes}

For each coordinate, the free propagator over imaginary time $\beta_N$ is $(2\pi\beta_N)^{-1/2}\exp[-(q-q')^2/2\beta_N]$. Multiplying $N$ short-time factors and taking the trace gives
\begin{equation}
Z=(2\pi\beta_N)^{-Nf/2}\int d^{Nf}q\;e^{-\beta_NU_N}.
\end{equation}
A stable normal mode contributes
\begin{equation}
(2\pi\beta_N)^{-1/2}\int dy\,e^{-\beta_N\eta^2y^2/2}
=(2\pi\beta_N)^{-1/2}\left(\frac{2\pi}{\beta_N\eta^2}\right)^{1/2}
=\frac1{\beta_N\eta}.
\end{equation}
Along a zero mode the integrand is constant, so the mode contributes its length in $q$ space times $(2\pi\beta_N)^{-1/2}$.

\subsection{Translation and rotation}

Shifting every atom in every bead by $da$ changes $q$ by a vector of length $(NM)^{1/2}da$. The three translations give
\begin{equation}
\mathcal V\left(\frac{NM}{2\pi\beta_N}\right)^{3/2}
=\mathcal V\left(\frac{N^2M}{2\pi\beta}\right)^{3/2}=N^3Q_{\rm tr}.
\end{equation}

A small rotation $\boldsymbol\epsilon$ about the common centre of mass moves atom $a$ of bead $i$ by $\boldsymbol\epsilon\times x_{ia}$. The squared length of this displacement is
\begin{equation}
\sum_{ia}m_a|\boldsymbol\epsilon\times x_{ia}|^2
=\boldsymbol\epsilon^{T}\Big(\sum_iI_i\Big)\boldsymbol\epsilon
=N\,\boldsymbol\epsilon^{T}\bar I\,\boldsymbol\epsilon .
\end{equation}
The volume element is thus $(N^3\det\bar I)^{1/2}d^3\epsilon$. In Euler angles $d^3\epsilon=\sin\theta\,d\alpha\,d\theta\,d\gamma$, whose integral is $2\pi\cdot2\cdot2\pi=8\pi^2$. Therefore
\begin{equation}
8\pi^2\frac{(N^3\det\bar I)^{1/2}}{(2\pi\beta/N)^{3/2}}
=N^3\frac{8\pi^2}{(2\pi)^{3/2}}\left(\frac{\det\bar I}{\beta^3}\right)^{1/2}
=N^3Q_{\rm rot},
\end{equation}
because $(8\pi^2)^2/(2\pi)^3=8\pi$. Rotations are orthogonal to translations because $\sum_{ia}m_ax_{ia}=0$ about the common centre.

The combined $N^6$ is placed in $Q_{\rm vib}$ because internal ring modes compensate it. For translation, the Hessian of $V$ at each bead annihilates a uniform shift, so the bead patterns are free-ring modes with $\beta_N\eta_l=2\sin(\pi l/N)$. Since $|1-e^{2\pi il/N}|=2\sin(\pi l/N)$,
\begin{equation}
\prod_{l=1}^{N-1}2\sin\frac{\pi l}{N}
=\lim_{z\to1}\frac{z^N-1}{z-1}=N .
\label{eq:free}
\end{equation}
Each translation supplies $1/N$ from its nonzero modes, and the three cancel $N^3$.

\subsection{The cyclic mode and the unstable mode}

Moving the path along itself by one bead spacing displaces the ring by a vector of length $B_N^{1/2}$. After $N$ such moves it returns to its start, so to leading order in $\beta_N$ the orbit has length $NB_N^{1/2}$. Its contribution is $N(B_N/2\pi\beta_N)^{1/2}$.

The separate Jacobians can be multiplied if this mode is orthogonal to the rigid ones. Take the tangent $q_{i+1}-q_{i-1}$. Its overlap with a translation telescopes to zero. For rotations, the stationary condition reads
\begin{equation}
m_a(x_{i+1,a}-2x_{ia}+x_{i-1,a})=\beta_N^2\,\partial V/\partial x_{ia}.
\end{equation}
Take the cross product with $x_{ia}$ from the left and sum over atoms. Rotational invariance of $V$ removes the right-hand side, leaving
\begin{equation}
L_i\equiv\sum_am_a\,x_{ia}\times x_{i+1,a}=L_{i-1}.
\end{equation}
A folded ring, with $q_i=q_{N-1-i}$, has coincident neighbours at its ends. There $L=0$, hence $L_i=0$ on every link. The overlap with a rotation is a sum of $L_i+L_{i-1}$ and vanishes.

The unstable mode is integrated along a contour that turns into the complex plane at the saddle. The imaginary part is half a full Gaussian, of magnitude $1/(2\beta_N|\eta|)$. The decay-rate relation $k=(2/\beta)|\mathrm{Im}\,Z|/Q_r$, which is the starting assumption of this theory, removes the half. Then
\begin{equation}
\frac1\beta\,N\left(\frac{B_N}{2\pi\beta_N}\right)^{1/2}
=\frac1{\beta_N}\left(\frac{B_N}{2\pi\beta_N}\right)^{1/2},
\end{equation}
which is the prefactor in \eqref{eq:rate}. For a one-dimensional Eckart barrier $V_E\,\mathrm{sech}^2(x/L)$ with $V_E=0.02$ Hartree and $L=1$ bohr at $0.6\,T_c$, the semiclassical rate in the limit $N\to\infty$ is 8.4\% below the exact quantum rate for mass 2000 $m_e$ and 2.2\% below it for 32000 $m_e$. The error thus falls as the motion becomes more classical at fixed $T/T_c$.

\section{Why the inertia cannot be chosen separately}

Neither $Q_{\rm rot}$ nor $Q_{\rm vib}$ of an instanton is a physical partition function alone. Let the columns of $T$ be the six rigid displacements, and let $H$ be the Hessian of $U_N$ with the cyclic mode moved from eigenvalue zero to one, so that its determinant on the remaining space does not vanish. The cyclic mode is orthogonal to the rigid ones, so $HT=0$ still holds. Fix position and orientation by six conditions $G^T\delta q=0$, and let $P$ be an orthonormal basis of the displacements that obey them. Writing $\delta q=T\alpha+Pc$ gives the volume factor
\begin{equation}
|\det(T,P)|=\frac{|\det G^TT|}{(\det G^TG)^{1/2}} .
\end{equation}
The quadratic energy does not depend on $\alpha$. The product of this factor and $[\det(P^THP)]^{-1/2}$, taken in magnitude, is therefore independent of $G$. Choosing $G=T$ gives the all-bead inertia and the usual projection.

In the example with $N=32$, fixing the position and orientation of a single end bead changes the logarithm of the Jacobian from 43.29 to 32.90. Most of this drop, $3\ln32=10.40$, comes from counting one bead instead of 32. The difference between that bead's inertia and $\bar I$ contributes only about 0.01. The determinant compensates, and the two totals agree to $3\times10^{-13}$.

A planar particle of mass $\mu$ shows what the product means. To second order in the angles, a link has energy $\mu r_ir_{i+1}(\Delta\phi_i)^2/2\beta_N^2$. With $\kappa_i=\mu r_ir_{i+1}/\beta_N$, the angular integral is
\begin{align}
A&=2\pi\prod_i\frac{\sqrt\mu\,r_i}{\sqrt{2\pi\beta_N}}
\int\prod_id\Delta_i\;\delta\Big(\sum_i\Delta_i\Big)
e^{-\sum_i\kappa_i\Delta_i^2/2}\nonumber\\
&=2\pi\prod_i\frac{\sqrt\mu\,r_i}{\sqrt{2\pi\beta_N}}
\prod_i\left(\frac{2\pi}{\kappa_i}\right)^{1/2}
\int\frac{ds}{2\pi}\,e^{-s^2\sum_i\kappa_i^{-1}/2}.
\end{align}
The delta function was written as a Fourier integral over $s$. The two products cancel because $\prod_ir_ir_{i+1}=\prod_ir_i^2$. The last integral gives
\begin{equation}
A=\left(\frac{2\pi}{\sum_i\kappa_i^{-1}}\right)^{1/2}
\longrightarrow\left(\frac{2\pi}{\beta\langle1/I\rangle}\right)^{1/2},
\qquad I=\mu r^2 .
\end{equation}
At this order, the angular factor contains the imaginary-time average of $1/I$. The factor with $\bar I$ reproduces it only when combined with its own determinant. Take the Eckart barrier above as a radial potential centred at $r=3$ bohr, with $\mu=2000\;m_e$ and $T=0.6\,T_c$. The all-bead scheme differs from the analytic semiclassical result by 1.0\% at $N=64$ and 0.24\% at $N=128$, and by $3\times10^{-6}$ after extrapolation. Inserting the saddle inertia without changing the determinant gives an error of $-3.5\%$.

\section{Algorithm}

\begin{verbatim}
INPUT  V, gradient, Hessian; saddle; reactant; T < Tc
guess  q_i = q_saddle + A cos(2 pi (i+1/2)/N) * unstable vector
for N = N0, 2 N0, 4 N0:
  interpolate the half path to N/2 beads and mirror it
  repeat until max|gradient| < tolerance:
    fold Hessian:  F_ij = H_ij + H_i,N-1-j    (i,j < N/2)
    project six rigid vectors from F; move them to eigenvalue 1
    diagonalize F: eigenvalues w_j, gradient components g_j
    step_j = -g_j/|w_j|;  reverse the sign for the lowest w_j
    limit the step length, update the half path, mirror it
  build full H; orthonormalize six rigid vectors + tangent -> Z
  P = 1 - Z Z^T;  diagonalize P H P + Z Z^T
  require one negative eigenvalue
  ln Qvib = 6 ln N - (N f - 7) ln(beta_N) - (1/2) sum ln|w|
  assemble ln(k Qr); evaluate ln Qr with N beads at the reactant
extrapolate: ln k = (4 ln k[2N] - ln k[N])/3
\end{verbatim}

The folded Hessian follows from symmetry. If bead $N-1-j$ moves with bead $j$, the force on bead $i$ changes through both $H_{ij}$ and $H_{i,N-1-j}$. Folding halves the matrix dimension and excludes cyclic motion from the search. The sign reversal makes the step climb along the lowest mode and descend along the others, so the search seeks one unstable direction.

After projection, the vectors in $Z$ have eigenvalue 1 and add $\ln1=0$ to the determinant. This avoids selecting zero modes by a threshold. For the reactant, $Z$ holds the six rigid vectors, there is no cyclic prefactor, and $Nf-6$ modes remain.

\subsection{Cost and stability}

Each optimization step needs $N/2$ distinct potential Hessians, since the mirrored beads repeat them. Dense diagonalization costs of order $(Nf/2)^3$ operations in the search and $(Nf)^3$ once after each search, with $(Nf)^2$ storage. For $n=3$ and $N=128$ the two dimensions are 576 and 1152. The interpolated path gives the search on each larger ring a starting point close to the solution.

The factors should be combined as logarithms, since $Q_{\rm vib}$ is a product of many terms. Three diagnostics are useful:
\begin{itemize}
\item Seven eigenvalues of the unprojected Hessian should be close to zero. In the example with $N=64$, the seventh smallest magnitude is $4\times10^{-14}\omega_b^2$ and the eighth is $0.20\,\omega_b^2$. A seventh value that is not small signals too few beads or an unconverged path.
\item One negative eigenvalue should remain. More than one means that the search has found another kind of stationary point.
\item $B_N$ should not vanish. If it does, the ring has collapsed and \eqref{eq:rate} does not apply.
\end{itemize}
A linear path has two rotations, and $\det\bar I=0$ makes \eqref{eq:factors} unusable. Identical atoms require symmetry numbers.

\section{Worked example}

The outer atoms have masses 24000 and 30000 $m_e$, and the light atom has mass 2000 $m_e$. Let $r_{12}$ and $r_{23}$ be its distances from them and $c$ the distance between them. Define $s=r_{12}-r_{23}$, $\sigma=r_{12}+r_{23}$ and $u=s/s_0$. The potential is
\begin{align}
V={}&V_0(1-u^2)^2-\tfrac{15}{2}V_1\left(\tfrac{u^3}{3}-\tfrac{u^5}{5}\right)
+\tfrac12k_\sigma(\sigma-\sigma_0-\gamma s^2)^2\nonumber\\
&+\tfrac12k_c(c-c_0-\gamma s^2)^2 ,
\end{align}
with $V_0=0.02$ and $V_1=0.002$ Hartree, $s_0=1.4$, $\sigma_0=5$ and $c_0=4$ bohr, $\gamma=0.1$ bohr$^{-1}$, and $k_\sigma=k_c=0.2$ Hartree bohr$^{-2}$. The reactant at $s=-s_0$ has energy $V_1$ and the saddle at $s=0$ has energy $V_0$, so the barrier is 0.018 Hartree.

The saddle has $\omega_b=0.007436$, hence $T_c=374$ K. At 250 K, $\beta=1263.1$ Hartree$^{-1}$. With $N=128$ the path spans $s=-1.20$ to $1.01$ bohr and has $B_N=159.01\;m_e\,\mathrm{bohr}^2$. The prefactor is
\begin{equation}
\frac{128}{1263.1}\left(\frac{159.01\times128}{2\pi\times1263.1}\right)^{1/2}=0.1623 .
\end{equation}
The translational factors cancel because reactant and instanton have the same mass. The remaining factors give
\begin{align}
k&=0.16229\times\frac{1617.2}{1685.4}\times
\frac{1.6948\times10^{-7}}{3.5695\times10^{-8}}\times
e^{-(20.3865-2.5262)}\nonumber\\
&=0.16229\times0.9595\times4.748\times1.751\times10^{-8}
=1.295\times10^{-8}\ \text{a.u.},
\end{align}
or $5.35\times10^8\,\mathrm{s^{-1}}$. The values for $N=32$, 64 and 128 are 5.17, 5.31 and $5.35\times10^8\,\mathrm{s^{-1}}$. Extrapolation from the first pair gives 5.363 and from the second $5.366\times10^8\,\mathrm{s^{-1}}$, so the bead error left after extrapolation is below 0.1\%, small against the Eckart errors quoted above.

This number is the value of \eqref{eq:rate}, not an observable decay rate of the isolated model. The model is a bound double well with three vibrations and discrete levels. At $J=0$ the lowest level localized in the reactant well lies about $3\times10^{-4}$ Hartree from the nearest product level, more than $10^4$ times $k$ in atomic units, and less than $10^{-4}$ of its weight is on the product side. An incoherent rate requires a dense set of product states or an environment that relaxes them.

The instanton's $Q_{\rm rot}$ is 2\% above the saddle value of 1585.6. Its smallest mean moment is below that of the saddle, while the other two are larger. Classical rotation can be checked for a rigid top with the mean moments. The smallest, $4128\;m_e\,\mathrm{bohr}^2$, gives $\beta A=\beta/(2I)=0.15$, and the other two give nearly equal values $\beta B\approx0.003$. The levels are therefore close to those of a symmetric top, $BJ(J+1)+(A-B)K^2$ with $|K|\le J$ and weight $2J+1$. Summing over $J$ first leaves a factor proportional to $e^{-\beta AK^2}$, with relative corrections of order $\beta B$. By Poisson summation, the sum of this factor over integer $K$ differs from its integral by a relative amount of about $2e^{-\pi^2/(\beta A)}$, which is negligible. Quantum corrections to the rotation of such a top are thus small here. The harmonic reactant is a further approximation.

\section{Collapse and Eyring's formula}

Some barriers, for example those that fall away from the top faster than their parabola, can have spread-out instantons even above $T_c$. They are left aside here. In the example, the search at $1.5\,T_c$ ends with all beads at the saddle. Then $B_N=0$ and the cyclic zero mode no longer exists. Six modes must be projected, not seven, and the prefactor must change. Equation \eqref{eq:rate} does not turn into Eyring's formula by itself.

The factors do have simple limits. First, $\bar I$ becomes the saddle inertia $I^\ddagger$. For a stable saddle frequency $\omega$, the ring modes satisfy $\beta_N^2\eta_l^2=4\sin^2(\pi l/N)+\beta_N^2\omega^2$. Put $\beta_N\omega=2\sinh(\alpha/2)$ and $\varphi_l=2\pi l/N$. Then
\begin{align}
\prod_{l=0}^{N-1}\beta_N^2\eta_l^2
&=\prod_l(2\cosh\alpha-2\cos\varphi_l)
=\prod_le^{-\alpha}(e^\alpha-e^{i\varphi_l})(e^\alpha-e^{-i\varphi_l})\nonumber\\
&=e^{-N\alpha}(e^{N\alpha}-1)^2=[2\sinh(N\alpha/2)]^2 .
\end{align}
Since $N\alpha\to\beta\omega$, the mode contributes $1/[2\sinh(\beta\omega/2)]$. Replacing $\omega$ by $i\omega_b$ gives $1/[2\sin(\beta\omega_b/2)]$ in magnitude for $\beta\omega_b<2\pi$. The six rigid motions have $\omega=0$ at the saddle, and by \eqref{eq:free} their nonzero ring modes cancel $N^6$.

The new prefactor follows from the flux through a parabolic barrier. With energy measured from its top and $t=2\pi E/\omega_b$,
\begin{equation}
\frac1{2\pi}\int_{-\infty}^{\infty}\!\frac{e^{-\beta E}\,dE}{1+e^{-2\pi E/\omega_b}}
=\frac{\omega_b}{4\pi^2}\int_{-\infty}^{\infty}\!\frac{e^{-\beta\omega_bt/2\pi}}{1+e^{-t}}\,dt
=\frac{\omega_b}{2\pi}\,\frac1{2\sin(\beta\omega_b/2)} .
\end{equation}
The last integral equals $\pi/\sin(\beta\omega_b/2)$, by the substitution $v=e^{-t}$ and $\int_0^\infty v^{a-1}(1+v)^{-1}dv=\pi/\sin\pi a$ for $0<a<1$. The prefactor multiplying the ring determinant is thus $\omega_b/2\pi$, and
\begin{equation}
kQ_r=\frac{\beta\omega_b/2}{\sin(\beta\omega_b/2)}\;
\frac1{2\pi\beta}\,Q_{\rm tr}Q_{\rm rot}^\ddagger
\prod_{s}\frac1{2\sinh(\beta\omega_s/2)}\,e^{-\beta V^\ddagger},
\label{eq:collapse}
\end{equation}
where $s$ runs over the stable saddle modes. Everything after the first fraction is Eyring's result with quantum harmonic vibrations. The first fraction tends to one when $\beta\omega_b\to0$. Collapsed rings in the example give ratios to Eyring's rate of 2.418 at $1.5\,T_c$ and 1.017 at $10\,T_c$, in agreement with \eqref{eq:collapse}.

\subsection{The gap at crossover}

As $T$ falls to $T_c$, the sine in \eqref{eq:collapse} vanishes and the rate diverges. The seven-mode rate behaves differently. Let $\rho$ be the amplitude of the first ring harmonic. Cyclic symmetry allows the expansion
\begin{equation}
S(\rho)=S_0-\tfrac12a\rho^2+\tfrac14g\rho^4,\qquad g>0,
\end{equation}
with $a\to0^+$ as $T\to T_c$ from below. Symmetry does not fix the sign of $g$, which depends on the barrier. The case $g>0$, in which the ring shrinks continuously to the saddle, is taken here. Stationarity gives $\rho^2=a/g$, so $S''=-a+3g\rho^2=2g\rho^2$. Since $B_N\propto\rho^2$, the soft-mode factor $(S'')^{-1/2}$ grows as $B_N^{-1/2}$ and cancels the vanishing $B_N^{1/2}$ in the prefactor. The limit is finite and depends on the anharmonic coefficient $g$.

The example shows this. With $N=64$, between $0.99\,T_c$ and $0.995\,T_c$, $B_N$ falls from 11.5 to $6.0\;m_e\,\mathrm{bohr}^2$, while the ratio to Eyring's rate changes from 22.5 to 22.6. $B_N$ scales roughly as $1/N$, and extrapolation in $N$ raises the two ratios to 22.7 and 22.8. At $1.005\,T_c$ the factor in \eqref{eq:collapse} is 200. The mismatch is a failure of the quadratic treatment of the soft amplitude, not a jump in the physical rate. Close to $T_c$ the quartic term must be kept in that integral. An implementation should report this interval as outside the range of both formulas.

\section*{Values computed for the example and the checks}
\begin{verbatim}
masses (m_e): 24000.0 2000.0 30000.0
V0, V1 (Hartree): 0.02, 0.002; s0 (bohr): 1.4
sigma0, c0 (bohr): 5.0, 4.0; gamma (1/bohr): 0.1
k_sigma, k_c (Hartree/bohr^2): 0.2, 0.2
barrier from reactant (Hartree): 0.01800
saddle stable frequencies (a.u.): [0.003742 0.012649]
reactant frequencies (a.u.): [0.003388 0.009137 0.014666]
barrier frequency omega_b (a.u.): 0.007436
crossover temperature (K): 373.73
example temperature (K): 250.0; beta (1/Hartree): 1263.100
-- instanton, N = 128
B_N (m_e bohr^2): 159.0107
action beta_N U_N: 20.38649
beta V_saddle: 25.26200
prefactor (a.u. of rate): 1.62286e-01
Q_tr/V (1/bohr^3): 1.87437e+01
Q_rot instanton: 1617.219
Q_rot saddle: 1585.618
Q_vib instanton: 1.69476e-07
reactant Q_rot: 1685.444
reactant Q_vib: 3.56947e-08
reactant beta V: 2.52620
mean inertia (m_e bohr^2): [  4128.4 223324.7 227453.1]
saddle inertia (m_e bohr^2): [  4337.3 213430.5 217767.9]
range of s (bohr): -1.1972 to 1.0104
N = 32: k (1/s) = 5.17152e+08
N = 64: k (1/s) = 5.31424e+08
N = 128: k (1/s) = 5.35303e+08
k extrapolated 32,64 (1/s): 5.36269e+08
k extrapolated 64,128 (1/s): 5.36602e+08
k extrapolated (a.u.): 1.29798e-08
Eyring k (1/s): 5.97370e+05
instanton/Eyring: 898.274
-- zero modes, N = 64, |eta^2|/omega_b^2
sixth, seventh, eighth: 1.6e-14 4.1e-14 0.1994
tangent within zero space: 0.9999979
-- tests
Eckart error, mass 2000 m_e: -0.0839
Eckart error, mass 32000 m_e: -0.0217
planar rotor error, all beads: -3.3e-06
planar rotor error, saddle inertia: -0.0346
Euler volume relative error: -5.0e-09
ln Jacobian all beads, one bead: 43.2853, 32.9024
difference of ln totals: 3.4e-13
-- collapse
T/Tc 0.99: B_N 11.5143 m_e bohr^2, k/Eyring 22.489
T/Tc 0.995: B_N 5.9965 m_e bohr^2, k/Eyring 22.647
six-mode factor at 1.005 Tc: 200.0
bead spread after search at 1.5 Tc (bohr): 3.5e-13
T/Tc 1.5: ring/Eyring 2.41837, formula 2.41840
T/Tc 10.0: ring/Eyring 1.01664, formula 1.01664
\end{verbatim}
